\section*{Comments on the effective secondary emission yield under magnetic recapture}

An ion striking a magnetron target releases on average $\gamma$ electrons, and the magnetic field turns them back towards the target. With $p$ the probability of a freeing collision in one loop and $R$ the probability of reflection at each return, the net yield is
\begin{equation}
\gamma_{\mathrm{eff}}=\gamma f,\qquad
f=\frac{p}{1-R(1-p)},\qquad
p=1-e^{-x},\qquad x=Ln\sigma .
\label{eq:main}
\end{equation}
Here $L$ is the path length of a loop, $n$ the number density of the gas and $\sigma$ the cross section for a freeing collision. The comments below are keyed to the parts of this line.

\paragraph{At ``freeing collision''.}
A collision is called freeing if the electron does not come back to the target afterwards. Collisions that leave the orbit and the energy unchanged are not counted in $\sigma$. The quantity $f$ is therefore the probability that an emitted electron is finally lost to the plasma, and $1-f$ is the probability that the target absorbs it.

\paragraph{At ``$p=1-e^{-x}$''.}
Cut the loop into $m$ equal pieces, and let a collision in each piece be independent of the others, with probability $x/m$. The electron survives all pieces with probability $(1-x/m)^m$, which tends to $e^{-x}$ as $m\to\infty$. If the cross section varies along the path with the electron energy, the same argument holds with $L\sigma$ replaced by $\int_0^L\sigma\,ds$.

\paragraph{At ``the same $p$ and $R$ in each loop''.}
In static fields the magnetic force does no work, and the sum of kinetic and electrostatic energy is conserved between collisions. The target surface is taken as an equipotential, so an electron that returns without a collision arrives with the kinetic energy it had at emission. If the reflection is elastic, the next loop starts with that energy too. Equal energy does not by itself fix the direction of departure, so equal $L$, and with it equal $p$, is a further premise, as is equal $R$. Without these premises, loop $k$ has its own $p_k$ and $R_k$, and
\begin{equation}
f=\sum_{k=0}^{\infty}p_k\prod_{j=0}^{k-1}R_j(1-p_j),
\label{eq:general}
\end{equation}
where the empty product at $k=0$ is 1. Each term is the probability of surviving and being reflected $k$ times and then being freed.

\paragraph{At ``summing loops'': a model with three states.}
Let the electron be in one of three states: about to leave the target (1), freed (2), or absorbed by the target (3). One step of the model is one loop together with the return that may end it. States 2 and 3 are final. With rows for the old state and columns for the new one, the transition matrix is
\begin{equation}
T=\begin{pmatrix} a & p & (1-R)(1-p)\\ 0&1&0\\ 0&0&1\end{pmatrix},
\qquad a=R(1-p).
\label{eq:T}
\end{equation}
The first row sums to 1. Starting in state 1, the electron is still there after $k$ steps with probability $a^k$. It is freed in step $j+1$ with probability $a^jp$, so
\begin{equation}
(T^k)_{12}=p\sum_{j=0}^{k-1}a^j=p\,\frac{1-a^k}{1-a}.
\label{eq:Tk}
\end{equation}
For $a<1$ the term $a^k$ vanishes as $k\to\infty$, and $p/(1-a)$ remains. This is $f$ in (\ref{eq:main}), and it is also the sum (\ref{eq:general}) when all $p_k$ equal $p$ and all $R_k$ equal $R$. The model thus reproduces the stated yield without approximation under those premises.

\paragraph{At ``with numbers''.}
Take a model tungsten target in hydrogen at 5 Pa. The gas is ideal, so $n=P/(k_{\mathrm B}T_{\mathrm g})$, where $P$ is the pressure and $T_{\mathrm g}$ the gas temperature. The remaining parameters are assumed: $T_{\mathrm g}=$ 300 K, $L=$ 2 cm, $\sigma=$ 1 \AA$^2$, $\gamma=$ 0.1 and $R=$ 0.5. The results belong to this model and are not measured properties of tungsten or hydrogen.

The mean free path for freeing collisions is $1/(n\sigma)=$ 8.28 cm, which gives $x=$ 0.241 and $p=$ 0.214. The probability of starting another loop is $a=$ 0.393. The matrix model then gives a freed fraction of 0.214 after one step, 0.299 after two and 0.332 after three. The limit is $f=$ 0.353, and the effective yield is $\gamma_{\mathrm{eff}}=$ 0.0353.

\paragraph{At ``net yield''.}
Reflected electrons leave the target again, but they are not new emission. The mean number of loops flown per emitted electron is $\sum_k a^k=1/(1-a)$, which is 1.65 in the model. Per ion, the target therefore sees $\gamma/(1-a)$ departures and $\gamma(1-p)/(1-a)$ arrivals of electrons. Their difference is
\begin{equation}
\frac{\gamma}{1-a}-\frac{\gamma(1-p)}{1-a}=\frac{\gamma p}{1-a}=\gamma_{\mathrm{eff}} .
\label{eq:ledger}
\end{equation}
If the ions are singly charged and no other charges reach the target, the current density is $e\Gamma_{\mathrm i}(1+\gamma_{\mathrm{eff}})$, with $\Gamma_{\mathrm i}$ the ion flux and $e$ the elementary charge. The factor in brackets is 1.035 here; without recapture it would be 1.100.

\paragraph{At ``between which bounds''.}
Since $1-R(1-p)\le 1$, reflection cannot lower the yield below $\gamma p$. Since $1-R(1-p)-p=(1-R)(1-p)\ge 0$, the yield cannot exceed $\gamma$. For $p>0$ the reciprocal form
\begin{equation}
\frac{1}{\gamma_{\mathrm{eff}}}=\frac{R}{\gamma}+\frac{1-R}{\gamma}\,\frac1p
\label{eq:recip}
\end{equation}
is a straight line in $1/p$. The ratio of its intercept to its slope is $R/(1-R)$, which determines $R$ without knowledge of $\gamma$, provided $p$ is known.

\paragraph{At ``linear in pressure''.}
Hold $T_{\mathrm g}$, $L$, $\sigma$, $\gamma$ and $R$ fixed, with $R<1$. Then $x$ is proportional to $P$, and expansion of (\ref{eq:main}) gives
\begin{equation}
f=\frac{x}{1-R}-\frac{1+R}{2(1-R)^2}\,x^2+O(x^3).
\label{eq:expand}
\end{equation}
The first term is the linear law. Relative to it, the leading shortfall is $x(1+R)/[2(1-R)]$. Linearity therefore requires $x\ll 2(1-R)/(1+R)$, and not merely $x\ll1$: the closer $R$ is to 1, the lower the pressure must be. The linear law is also an upper bound, because $p\le x$ and $1-R(1-p)\ge 1-R$.

The model gives the following freed fractions, in percent:
\begin{center}
\begin{tabular}{ccc}
$P$ (Pa) & $100f$ & $100x/(1-R)$\\ \hline
0.05 & 0.481 & 0.483\\
5 & 35.3 & 48.3\\
50 & 95.3 & 483
\end{tabular}
\end{center}
In the last row the linear law exceeds 100 percent and cannot be a probability, whereas $f$ stays below that bound. In the first row the leading shortfall is 0.362 percent, and the full expression gives 0.361 percent.

\paragraph{At ``$R<1$''.}
For $R=1$ and any $p>0$, the formula gives $f=1$: the electron is returned to the gas until a collision frees it. For fixed $R<1$, however, $f\to0$ as $p\to0$. The limits $R\to1$ and $p\to0$ cannot be exchanged, and at $R=1$ there is no linear regime. At $R=1$ and $p=0$ together, the electron circulates for ever and the geometric series has no finite sum.

A pressure scale that covers the whole range $0\le R<1$ follows from $f=1/2$. This condition gives $2p=1-R+Rp$, hence $1-p=1/(2-R)$, and
\begin{equation}
P_{1/2}=\frac{k_{\mathrm B}T_{\mathrm g}}{L\sigma}\,\ln(2-R).
\label{eq:half}
\end{equation}
In the model half of the emitted electrons are freed at 8.40 Pa. As $R\to1$ this pressure goes to zero.

\paragraph{At ``loops of length $L$''.}
Suppose that loops have length $L/2$ or $3L/2$ with equal probability, so that the mean is still $L$. Let $p_{\mathrm s}=1-e^{-x/2}$ and $p_{\mathrm l}=1-e^{-3x/2}$ be the two collision probabilities. There are two different cases.

If the length is drawn afresh for each loop, independently of the past, then $f=\bar p+R(1-\bar p)f$ with
\begin{equation}
\bar p=\frac{p_{\mathrm s}+p_{\mathrm l}}{2}=1-e^{-x}\cosh\frac{x}{2}.
\label{eq:pbar}
\end{equation}
The form of (\ref{eq:main}) survives, with $\bar p$ in place of $p$. Because $\cosh(x/2)>1$ for $x>0$, $\bar p$ is smaller than $1-e^{-x}$. The freed fraction at 5 Pa is 0.345, against 0.353 for equal loops.

If each electron keeps its first length in all later loops, $f$ itself must be averaged over the two values of $p$. For $0<R<1$,
\begin{equation}
\frac{\partial^2 f}{\partial p^2}=-\frac{2R(1-R)}{(1-R+Rp)^3}<0,
\label{eq:concave}
\end{equation}
so the average of $f$ lies below the value of $f$ at the average $\bar p$. The model gives 0.335. To first order in $x$ both cases give $x/(1-R)$, since the mean length is $L$ in each. At low pressure the yield thus depends on the mean loop length, and the difference between the two cases begins at second order.